# Filament density matrix from a complex contour with enclosed Fermi poles: test program

```python
"""Equilibrium density matrix of an electrode-coupled atomic filament.

Result under test (per spin, real symmetric H, chemical potential MU):
  D = -(1/pi) Im int_{arc+line} G(z) f(z) dz + 2 kT sum_poles Re G(z_pole)
  G(z) = [z - H - Sigma(z)]^-1, f = Fermi function,
  z_pole = MU + i (2 nu + 1) pi kT, nu = 0 ... n_pole-1,
  line height = 2 pi n_pole kT; the arc starts below all spectral weight.
H: filament Hamiltonian; Sigma: self-energy of two semi-infinite chains.
The reference is direct diagonalization of a long finite chain.
Energies are in eV. Populations include both spins, D is per spin.
"""
from functools import lru_cache
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.constants import k as K_B, e as Q_E
from scipy.integrate import quad, quad_vec
from scipy.special import expit

MU = 0.0
TEMP = 300.0
KT = K_B * TEMP / Q_E
N_ATOM = 7
T_FIL, T_LEAD, T_CONTACT = 1.0, 2.0, 0.5
SPACING = 0.25
LEVEL, LEVEL_LOW = 0.05, -0.40
BOTTOM = -6.0
TAIL = 30.0          # left end of the line, in units of kT
TARGET = 1e-8

H = LEVEL * np.eye(N_ATOM)
H[2, 2] = LEVEL_LOW
for i in range(N_ATOM - 1):
    H[i, i + 1] = H[i + 1, i] = -T_FIL
IDENT = np.eye(N_ATOM)


def fermi(z, kt=KT):
    return 1.0 / (1.0 + np.exp((z - MU) / kt))


def self_energy(z):
    root = np.sqrt(z - 2 * T_LEAD) * np.sqrt(z + 2 * T_LEAD)
    return T_CONTACT**2 * (z - root) / (2 * T_LEAD**2)


def green(z, ham, overlap=IDENT):
    z = np.atleast_1d(z).astype(complex)
    sigma = self_energy(z)
    mat = z[:, None, None] * overlap - ham
    mat[:, 0, 0] -= sigma
    mat[:, -1, -1] -= sigma
    return np.linalg.inv(mat)


@lru_cache(maxsize=None)
def gauss_fermi(n):
    """Gauss rule on (-TAIL, infinity) with weight 1/(1+exp(x))."""
    x, w = leggauss(300)
    half = (40.0 + TAIL) / 2
    x = half * (x + 1) - TAIL
    start = np.sqrt(half * w * expit(-x))
    norm = np.linalg.norm(start)
    basis, alpha, beta = [start / norm], [], []
    for k in range(n):
        v = x * basis[k]
        alpha.append(basis[k] @ v)
        b = np.array(basis)
        for _ in range(2):
            v = v - b.T @ (b @ v)
        beta.append(np.linalg.norm(v))
        basis.append(v / beta[-1])
    off = np.array(beta[:-1])
    jac = np.diag(alpha) + np.diag(off, 1) + np.diag(off, -1)
    nodes, vec = np.linalg.eigh(jac)
    return nodes, norm**2 * vec[0]**2


def contour_parts(ham, n_arc=24, n_line=10, n_pole=6, kt=KT,
                  bottom=BOTTOM, overlap=IDENT):
    height = 2 * np.pi * n_pole * kt
    corner = MU - TAIL * kt + 1j * height
    centre = (abs(corner)**2 - bottom**2) / (2 * (corner.real - bottom))
    radius = centre - bottom
    last = np.angle(corner - centre)
    x, w = leggauss(n_arc)
    phi = np.pi + (last - np.pi) * (x + 1) / 2
    z = centre + radius * np.exp(1j * phi)
    dz = 1j * (z - centre) * w * (last - np.pi) / 2
    path = np.einsum('n,nij->ij', fermi(z, kt) * dz, green(z, ham, overlap))
    x, w = gauss_fermi(n_line)
    z = MU + kt * x + 1j * height
    path = path + kt * np.einsum('n,nij->ij', w, green(z, ham, overlap))
    z = MU + 1j * np.pi * kt * (2 * np.arange(n_pole) + 1)
    poles = 2 * kt * green(z, ham, overlap).sum(axis=0).real
    return -path.imag / np.pi, poles


def contour_density(ham, **options):
    path, poles = contour_parts(ham, **options)
    return path + poles


def uniform_density(ham, n):
    """Trapezoid in energy, from the band edge to MU + 30 kT."""
    e = np.linspace(-2 * T_LEAD, MU + 30 * KT, n)
    w = np.full(n, e[1] - e[0])
    w[[0, -1]] *= 0.5
    return np.einsum('n,nij->ij', w * fermi(e), -green(e, ham).imag / np.pi)


def angle_density(ham, n):
    """Midpoint rule in theta, E = -2 T_LEAD cos(theta), full band."""
    th = (np.arange(n) + 0.5) * np.pi / n
    e = -2 * T_LEAD * np.cos(th)
    w = fermi(e) * 2 * T_LEAD * np.sin(th) * np.pi / n
    return np.einsum('n,nij->ij', w, -green(e, ham).imag / np.pi)


def finite_chain(ham, m):
    """Eigenvalues and filament part of eigenvectors, m atoms per lead."""
    size = 2 * m + N_ATOM
    full = np.zeros((size, size))
    idx = np.arange(size - 1)
    full[idx, idx + 1] = full[idx + 1, idx] = -T_LEAD
    full[m:m + N_ATOM, m:m + N_ATOM] = ham
    for j in (m - 1, m + N_ATOM - 1):
        full[j, j + 1] = full[j + 1, j] = -T_CONTACT
    energy, vec = np.linalg.eigh(full)
    return energy, vec[m:m + N_ATOM]


def chain_density(ham, m):
    energy, vec = finite_chain(ham, m)
    return (vec * expit(-(energy - MU) / KT)) @ vec.T


def err(a, b):
    return np.max(np.abs(a - b))


# Reference from the definition D = f(H_total)
ref = chain_density(H, 800)
shift = err(chain_density(H, 600), ref)
assert shift < 1e-8

# Residue of f, its value on the line, and the Gauss rule
ring = KT * np.exp(2j * np.pi * np.arange(64) / 64)
residue = np.mean(fermi(MU + 3j * np.pi * KT + ring) * ring)
assert abs(residue + KT) < 1e-12
xs = np.linspace(-0.5, 0.5, 41)
assert np.max(abs(fermi(xs + 12j * np.pi * KT) - fermi(xs))) < 1e-11
gx, gw = gauss_fermi(8)
second = quad(lambda x: x * x * expit(-x), -TAIL, 40, limit=200)[0]
assert abs(gw.sum() / np.log1p(np.exp(TAIL)) - 1) < 1e-11
assert abs(gw @ gx**2 / second - 1) < 1e-9

# Main result against the reference
path_part, pole_part = contour_parts(H)
dens = path_part + pole_part
main_error = err(dens, ref)
assert main_error < 1e-10
assert err(path_part, ref) > 0.01

# Poles of G from the quadratic eigenvalue problem in lambda
ends = np.zeros((N_ATOM, N_ATOM))
ends[0, 0] = ends[-1, -1] = 1.0
quad_inv = np.linalg.inv(T_LEAD * IDENT - T_CONTACT**2 / T_LEAD * ends)
companion = np.block([[np.zeros_like(H), IDENT],
                      [-T_LEAD * quad_inv, quad_inv @ H]])
lam = np.linalg.eigvals(companion)
assert np.all(np.abs(lam) > 1)          # no bound states here
e_pole = T_LEAD * (lam + 1 / lam)
keep = e_pole.imag < 0
lam, e_pole = lam[keep], e_pole[keep]
frontier = e_pole[np.argmin(np.abs(e_pole.real - MU))]
occupied = e_pole.real < MU
rates = np.log(np.abs(lam[occupied]))
rate = rates.min()
narrow = e_pole[occupied][np.argmin(rates)]

# Measured exponential rate of the theta grid (envelope of 8 grids)
n_lo, n_hi = int(3 / rate), int(7 / rate)
env = [max(err(angle_density(H, n + j), ref) for j in range(8))
       for n in (n_lo, n_hi)]
rate_seen = np.log(env[0] / env[1]) / (2 * (n_hi - n_lo))
assert abs(rate_seen / rate - 1) < 0.03

# Band-edge order of the uniform energy grid
edge = [err(uniform_density(H, n + 1), ref) for n in (10000, 20000)]
order = np.log2(edge[0] / edge[1])
assert abs(order - 1.5) < 0.05

# Convergence tables and cost to reach TARGET
table_c = [(a + a // 2 + 6, err(contour_density(H, n_arc=a, n_line=a // 2),
                                ref)) for a in range(4, 33, 2)]
grid = [125 * 2**j for j in range(9)]
table_u = [(n, err(uniform_density(H, n), ref)) for n in grid]
table_t = [(n, err(angle_density(H, n), ref)) for n in grid]
cost_c, cost_u, cost_t = [next(n for n, d in tab if d < TARGET)
                          for tab in (table_c, table_u, table_t)]


def integrand(th):
    e = -2 * T_LEAD * np.cos(th)
    g = green(e, H)[0]
    return (-g.imag / np.pi * fermi(e) * 2 * T_LEAD * np.sin(th)).ravel()


adaptive, _, info = quad_vec(integrand, 0, np.pi, epsabs=TARGET,
                             epsrel=1e-14, norm='max', full_output=True)
adaptive_error = err(adaptive.reshape(H.shape), ref)
assert adaptive_error < 10 * TARGET
assert 10 * cost_c < min(cost_u, cost_t, info.neval)

# Number of enclosed poles at fixed arc and line rules
pole_scan = [(p, err(contour_density(H, n_arc=16, n_line=8, n_pole=p), ref))
             for p in (1, 2, 4, 6, 12)]
assert pole_scan[0][1] > 10 * pole_scan[3][1]

# Bound state below the electrode band
h_bound = H.copy()
h_bound[3, 3] = -6.0
e_b, v_b = finite_chain(h_bound, 60)
projector = np.outer(v_b[:, 0], v_b[:, 0])
band_only = angle_density(h_bound, 20000)
complete = contour_density(h_bound, n_arc=60, n_line=12, bottom=-12.0)
too_high = contour_density(h_bound, n_arc=60, n_line=12, bottom=-5.0)
assert e_b[0] < -5.0 and e_b[1] > -2 * T_LEAD
assert err(complete - band_only, projector) < 1e-9
assert err(too_high, band_only) < 1e-9

# Neglected effects: charging, bias, temperature, overlap
pop = 2 * np.diag(dens)
U_SITE, BIAS, HOT, OVERLAP = 2.0, 0.1, 358.15, 0.1
q = pop.copy()
for _ in range(400):
    q_new = 2 * np.diag(contour_density(H + np.diag(U_SITE * (q - 1))))
    residual = np.max(np.abs(q_new - q))
    q = q + 0.1 * (q_new - q)
assert residual < 1e-9
level_e, level_v = np.linalg.eigh(H)
front_v = level_v[:, np.argmin(np.abs(level_e - MU))]
charging = U_SITE * np.sum(front_v**4)
width = -2 * frontier.imag


def biased_population(volt, n=8000):
    th = (np.arange(n) + 0.5) * np.pi / n
    e = -2 * T_LEAD * np.cos(th)
    g = green(e, H)
    gamma = -2 * self_energy(e.astype(complex)).imag
    w = gamma * 2 * T_LEAD * np.sin(th) / n     # both spins, dE/(2 pi)
    left = (w * fermi(e - volt / 2)) @ np.abs(g[:, :, 0])**2
    right = (w * fermi(e + volt / 2)) @ np.abs(g[:, :, -1])**2
    return left + right


assert err(biased_population(0.0), pop) < 1e-8
d_bias = err(biased_population(BIAS), pop)
pop_hot = 2 * np.diag(contour_density(H, kt=K_B * HOT / Q_E))
s_mat = IDENT + OVERLAP * (np.eye(N_ATOM, k=1) + np.eye(N_ATOM, k=-1))
pop_s = 2 * np.diag(contour_density(H, overlap=s_mat) @ s_mat)
field = BIAS / ((N_ATOM - 1) * SPACING) * 10


def row(values):
    return ' '.join(f'{v:.5f}' for v in values)


print(f'atoms {N_ATOM}, length {(N_ATOM-1)*SPACING:.2f} nm, T {TEMP:.0f} K')
print(f'kT = {KT:.6f} eV, mu = {MU:.1f} eV')
print(f'hopping filament/electrode/contact = {T_FIL} {T_LEAD} {T_CONTACT} eV')
print(f'site levels = {LEVEL} eV, third atom {LEVEL_LOW} eV')
print(f'contour start = {BOTTOM} eV, line height (6 poles) = '
      f'{12*np.pi*KT:.4f} eV')
print(f'line left end = {-TAIL*KT:.4f} eV')
print('populations (electrons, both spins):', row(pop))
print(f'total electrons on filament = {pop.sum():.5f}')
print('bond elements D(i,i+1), per spin:', row(np.diag(dens, 1)))
print('pole part of D(i,i), per spin:', row(np.diag(pole_part)))
print(f'largest pole element, per spin = {np.max(abs(pole_part)):.5f}')
print(f'contour (40 evaluations) max error = {main_error:.1e}')
print(f'reference shift, 600 to 800 atoms per lead = {shift:.1e}')
print(f'frontier resonance: {frontier.real:.4f} eV, width {width:.4f} eV')
print(f'narrowest occupied: {narrow.real:.4f} eV, '
      f'width {-2*narrow.imag:.5f} eV')
print(f'ln|lambda| predicted {rate:.6f}, measured {rate_seen:.6f}')
print(f'uniform-grid order in h = {order:.3f}')
for n, d in table_c[::2]:
    print(f'contour: {n} evaluations, max error {d:.1e}')
for (n, du), (_, dt) in zip(table_u, table_t):
    print(f'real axis: {n} points, error uniform {du:.1e}, theta {dt:.1e}')
print(f'evaluations for error < {TARGET:.0e} (first tested): contour '
      f'{cost_c}, uniform {cost_u}, theta {cost_t}')
print(f'adaptive real axis: {info.neval} evaluations, '
      f'error {adaptive_error:.1e}')
for p, d in pole_scan:
    print(f'{p} poles, 16 arc + 8 line nodes: max error {d:.1e}')
print(f'bound-state test: fourth level {h_bound[3,3]:.1f} eV, '
      f'bound energy {e_b[0]:.4f} eV')
print(f'electrons per spin missed by band integral = '
      f'{np.trace(complete-band_only):.5f}')
print(f'Hartree charging, no exchange, U = {U_SITE} eV: max population change '
      f'{err(q, pop):.4f}')
print(f'  max level shift {np.max(abs(U_SITE*(q-1))):.4f} eV')
print(f'first-order frontier charging energy {charging:.4f} eV, '
      f'ratio to width {charging/width:.2f}')
print(f'bias {BIAS} V split evenly, levels fixed: max population change {d_bias:.5f}, '
      f'field {field:.3f} MV/cm')
print(f'{HOT} K: max population change {err(pop_hot, pop):.5f}')
print(f'overlap {OVERLAP} in filament only: max population change {err(pop_s, pop):.5f}')
print('success')
```

Output:

```
atoms 7, length 1.50 nm, T 300 K
kT = 0.025852 eV, mu = 0.0 eV
hopping filament/electrode/contact = 1.0 2.0 0.5 eV
site levels = 0.05 eV, third atom -0.4 eV
contour start = -6.0 eV, line height (6 poles) = 0.9746 eV
line left end = -0.7756 eV
populations (electrons, both spins): 1.09909 0.95912 1.29024 0.93768 1.08702 0.98444 1.06521
total electrons on filament = 7.42280
bond elements D(i,i+1), per spin: 0.39362 0.27379 0.30882 0.33605 0.28011 0.39044
pole part of D(i,i), per spin: 0.05594 -0.00572 0.07268 -0.01475 0.04879 -0.00102 0.04184
largest pole element, per spin = 0.17403
contour (40 evaluations) max error = 9.2e-15
reference shift, 600 to 800 atoms per lead = 1.2e-12
frontier resonance: -0.0612 eV, width 0.1264 eV
narrowest occupied: -1.9240 eV, width 0.01352 eV
ln|lambda| predicted 0.001928, measured 0.001934
uniform-grid order in h = 1.500
contour: 12 evaluations, max error 7.1e-04
contour: 18 evaluations, max error 2.3e-06
contour: 24 evaluations, max error 7.3e-09
contour: 30 evaluations, max error 2.1e-11
contour: 36 evaluations, max error 3.8e-14
contour: 42 evaluations, max error 2.9e-15
contour: 48 evaluations, max error 3.2e-15
contour: 54 evaluations, max error 3.0e-15
real axis: 125 points, error uniform 2.0e-01, theta 8.1e-01
real axis: 250 points, error uniform 6.4e-03, theta 1.8e-01
real axis: 500 points, error uniform 7.1e-03, theta 6.4e-02
real axis: 1000 points, error uniform 1.9e-05, theta 2.1e-03
real axis: 2000 points, error uniform 5.0e-08, theta 2.8e-04
real axis: 4000 points, error uniform 1.8e-08, theta 1.1e-07
real axis: 8000 points, error uniform 6.4e-09, theta 1.0e-14
real axis: 16000 points, error uniform 2.3e-09, theta 5.4e-15
real axis: 32000 points, error uniform 8.0e-10, theta 6.7e-15
evaluations for error < 1e-08 (first tested): contour 24, uniform 8000, theta 8000
adaptive real axis: 1239 evaluations, error 2.7e-15
1 poles, 16 arc + 8 line nodes: max error 3.0e-05
2 poles, 16 arc + 8 line nodes: max error 3.2e-07
4 poles, 16 arc + 8 line nodes: max error 8.8e-10
6 poles, 16 arc + 8 line nodes: max error 2.1e-11
12 poles, 16 arc + 8 line nodes: max error 3.3e-15
bound-state test: fourth level -6.0 eV, bound energy -6.3339 eV
electrons per spin missed by band integral = 1.00000
Hartree charging, no exchange, U = 2.0 eV: max population change 0.1821
  max level shift 0.2164 eV
first-order frontier charging energy 0.4826 eV, ratio to width 3.82
bias 0.1 V split evenly, levels fixed: max population change 0.01801, field 0.667 MV/cm
358.15 K: max population change 0.00527
overlap 0.1 in filament only: max population change 0.00350
success
```
